**Step free energy and the Ising critical point: numerical tests**

The program tests the free energy per column $f=E+kT\ln\tanh(E/2kT)$ of an axis-parallel square-lattice step, where $E$ is the energy of one edge unit, $k$ the Boltzmann constant and $T$ the temperature. It asserts that the closed form agrees with a height transfer matrix and that its zero, found from an explicit kink sum, lies at $E/kT=\ln(1+\sqrt2)$. Direct diagonalization of Ising rings confirms the domain-wall band and parity rule, and the equality of wall tension and SOS free energy at the low-temperature points tried. Differences of the Ising free-energy integral show the expected logarithmic growth, 1.4659 per decade. Further assertions cover restricted kinks, steps at 45°, unequal energies, kink variances and the critical edge length. For $E=0.10$ eV the output gives $f=0.06175$ eV at 850 K and a zero at 1316.6 K. It also sizes the effects of anisotropy, and of overhangs and islands on wandering. The five-level rings show only that extra surface levels matter little at 850 K. Their excess over two levels, about 0.03 meV, is not converged in the number of levels: seven give about twice as much.

## Program and output

```python
"""
Result under test: a straight step along an axis of the square lattice, with
energy E per unit of edge (along the step and in kinks) and unlimited kinks,
has the free energy per column
    f = E + k T ln tanh(E / 2 k T),
which vanishes at k T = E / ln(1 + sqrt 2), the critical temperature of the
square Ising model whose broken bond costs E = 2 J.
Symbols: b = E/kT; n = kink height in lattice units; s = sinh b;
eps(q) = band of the Ising domain wall, cosh eps = s + 1/s - cos q.
SOS = solid-on-solid (no overhangs, no islands).
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_B, e as q_e
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import LinearOperator, eigsh

B_CRIT = np.log(1 + np.sqrt(2))


def sos_reduced(b_step, b_kink):
    """Closed form of f/kT for step energy b_step and kink energy b_kink."""
    return b_step + np.log(np.tanh(b_kink / 2))


def sos_by_sum(b, max_kink=400):
    """f/kT from the explicit sum over kink heights."""
    n = np.arange(-max_kink, max_kink + 1)
    return b - np.log(np.sum(np.exp(-b * np.abs(n))))


def band(q, b):
    s = np.sinh(b)
    return np.arccosh(s + 1 / s - np.cos(q))


def ring_operator(levels, width, b_step, b_kink, shift):
    """Row-to-row transfer matrix of cyclic heights on a ring.
    levels = 2 is the Ising model; shift = 1 forces one step into the ring."""
    dist = np.arange(levels)
    dist = np.minimum(dist, levels - dist)
    h = np.indices((levels,) * width)
    cost = np.zeros((levels,) * width)
    for j in range(width):
        seam = shift if j == width - 1 else 0
        cost += dist[(h[(j + 1) % width] + seam - h[j]) % levels]
    half = np.exp(-0.5 * b_step * cost)
    i = np.arange(levels)
    bond = np.exp(-b_kink * dist[(i[:, None] - i[None, :]) % levels])

    def apply(v):
        x = half * np.asarray(v).reshape(half.shape)
        for _ in range(width):
            x = np.tensordot(x, bond, axes=(0, 0))
        return (half * x).ravel()
    return apply, levels ** width


def log_top(levels, width, b_step, b_kink, shift):
    apply, size = ring_operator(levels, width, b_step, b_kink, shift)
    op = LinearOperator((size, size), matvec=apply, dtype=float)
    val = eigsh(op, k=1, which='LA', v0=np.ones(size), tol=1e-11,
                return_eigenvectors=False)
    return np.log(val[0])


def ring_tension(levels, width, b_step, b_kink):
    return (log_top(levels, width, b_step, b_kink, 0)
            - log_top(levels, width, b_step, b_kink, 1))


def log_spectrum(width, b, shift):
    apply, size = ring_operator(2, width, b, b, shift)
    dense = np.array([apply(row) for row in np.eye(size)])
    return np.log(np.sort(np.linalg.eigvalsh(dense))[::-1][:2 * width])


# --- SOS free energy: eigenvalue of the height transfer matrix ---
b_test = 1.3
pos = np.arange(201)
gap = np.abs(pos[:, None] - pos[None, :])
gap = np.minimum(gap, 201 - gap)
largest = np.linalg.eigvalsh(np.exp(-b_test * (1 + gap)))[-1]
assert abs(-np.log(largest) - sos_reduced(b_test, b_test)) < 1e-10

# --- its zero, from the explicit kink sum; restricted kinks differ ---
b_zero = brentq(sos_by_sum, 0.5, 1.5, xtol=1e-13)
assert abs(b_zero - B_CRIT) < 1e-10
b_restricted = brentq(lambda b: sos_by_sum(b, 1), 0.3, 1.5, xtol=1e-13)
assert abs(b_restricted - np.log(2)) < 1e-10

# --- Ising band and parity rule against direct diagonalization ---
M, b_low = 6, 2.0
q_int = 2 * np.pi * np.arange(M) / M
q_half = q_int + np.pi / M
const = 0.5 * M * np.log(2 * np.sinh(b_low)) - b_low * M
vac_int = const + 0.5 * band(q_int, b_low).sum()
vac_half = const + 0.5 * band(q_half, b_low).sum()
periodic = log_spectrum(M, b_low, 0)
assert np.allclose(periodic[:2], [vac_half, vac_int], atol=1e-10)
one_wall = np.concatenate([vac_int - band(q_int, b_low),
                           vac_half - band(q_half, b_low)])
band_error = np.max(np.abs(log_spectrum(M, b_low, 1)
                           - np.sort(one_wall)[::-1]))
assert band_error < 1e-9

# --- Ising wall tension equals the SOS value below the critical point ---
ising_low = ring_tension(2, 10, b_low, b_low)
assert abs(ising_low - sos_reduced(b_low, b_low)) < 1e-6
ising_aniso = ring_tension(2, 10, 1.5, 2.5)
assert abs(ising_aniso - sos_reduced(1.5, 2.5)) < 1e-6
b_high = 0.4
ising_high = ring_tension(2, 10, b_high, b_high)
sos_high = sos_reduced(b_high, b_high)
assert abs(ising_high) < 1e-4 and sos_high < -1

# --- logarithmic singularity of the Ising free energy at sinh b = 1 ---
mp.mp.dps = 30
b_c = mp.log(1 + mp.sqrt(2))


def log_z_site(b, scale):
    s = mp.sinh(b)
    top = s + 1 / s - 2
    cuts = [mp.mpf(0)]
    x = scale
    while x < 1:
        cuts.append(x)
        x *= 10
    cuts.append(mp.pi)
    integral = mp.quad(lambda q: 2 * mp.asinh(
        mp.sqrt(top / 2 + mp.sin(q / 2) ** 2)), cuts)
    return mp.log(2 * s) / 2 + integral / (2 * mp.pi)


def curvature(delta):
    """Second derivative in b, averaged over both sides of b_c."""
    step, total = delta / 20, mp.mpf(0)
    for side in (-1, 1):
        b = b_c + side * delta
        total += (log_z_site(b + step, delta) - 2 * log_z_site(b, delta)
                  + log_z_site(b - step, delta)) / step ** 2
    return total / 2


log_growth = float(curvature(mp.mpf('1e-4')) - curvature(mp.mpf('1e-3')))
log_growth_expected = 2 / np.pi * np.log(10)
assert abs(log_growth - log_growth_expected) < 0.005


# --- tilted steps: SOS and Ising part company ---
def tilted_sos(b):
    """f/kT per column at slope 1, by Legendre transform."""
    def neg(eta):
        z = np.exp(-b) * np.sinh(b) / (np.cosh(b) - np.cosh(eta))
        return np.log(z) - eta
    return -minimize_scalar(neg, bounds=(0, b - 1e-9), method='bounded',
                            options={'xatol': 1e-11}).fun


def tilted_ising(b):
    s = np.sinh(b)
    c = s + 1 / s
    limit = np.arccosh(c - 1)
    return -minimize_scalar(lambda x: -x - np.arccosh(c - np.cosh(x)),
                            bounds=(0, limit * (1 - 1e-9)), method='bounded',
                            options={'xatol': 1e-11}).fun


kinks = np.arange(-40, 41)
weights = np.exp(-B_CRIT * (1 + np.abs(kinks)))
for _ in range(6):
    weights = np.convolve(weights, weights)      # 64 columns at the end
mid = len(weights) // 2
z_64 = weights[mid + 64]
double = np.arange(-mid + 128, mid + 1)
z_128 = np.dot(weights[mid + double], weights[mid + 128 - double])
tilt_counted = -(np.log(z_128 / z_64) + 0.5 * np.log(2)) / 64
tilt_closed = np.log(np.exp(B_CRIT) * np.sinh(B_CRIT) / 2)
assert abs(tilt_counted - tilt_closed) < 1e-3 and tilt_closed > 0.1
b_zero_tilt = brentq(tilted_sos, 0.6, 1.2, xtol=1e-11)
assert abs(b_zero_tilt - 0.5 * np.log(5)) < 1e-7
assert abs(tilted_ising(1.4) - 2 * np.log(np.sinh(1.4))) < 1e-7

# --- worked example: rough values in the regime of GaAs(001) epitaxy ---
E, a0, T, d_mu, length = 0.10, 0.40, 850.0, 0.010, 100.0   # eV nm K eV nm
k_eV = k_B / q_e
kT = k_eV * T
b = E / kT
T_zero = E / (k_eV * b_zero)
f = kT * sos_reduced(b, b)
n = np.arange(-200, 201)
p = np.exp(-b * np.abs(n))
var_sos = np.sum(n ** 2 * p) / np.sum(p)
assert abs(var_sos - 1 / (np.cosh(b) - 1)) < 1e-10
dq = 1e-3
var_ising = (band(dq, b) - 2 * band(0, b) + band(-dq, b)) / dq ** 2
assert abs(var_ising - 1 / np.sinh(band(0, b))) < 1e-5
stiff_sos, stiff_ising = kT / (a0 * var_sos), kT / (a0 * var_ising)
rms_sos = a0 * np.sqrt(var_sos * length / a0)
rms_ising = a0 * np.sqrt(var_ising * length / a0)
L_c = 2 * a0 * f / d_mu
island = minimize_scalar(lambda L: -(4 * f * L / a0 - d_mu * (L / a0) ** 2),
                         bounds=(0, 50), method='bounded')
assert abs(island.x - L_c) < 1e-3

# --- neglected effects, for the same numbers ---
E_lo, E_hi = 0.05, 0.15
f_lo = kT * sos_reduced(E_lo / kT, E_hi / kT)
f_hi = kT * sos_reduced(E_hi / kT, E_lo / kT)
T_aniso = brentq(lambda t: sos_reduced(E_lo / (k_eV * t), E_hi / (k_eV * t)),
                 300, 3000)
T_swap = brentq(lambda t: sos_reduced(E_hi / (k_eV * t), E_lo / (k_eV * t)),
                300, 3000)
assert abs(T_aniso - T_swap) < 1e-6
product = (np.sinh(E_lo / (k_eV * T_aniso))
           * np.sinh(E_hi / (k_eV * T_aniso)))
assert abs(product - 1) < 1e-8
two_6, two_7 = (kT * ring_tension(2, w, b, b) for w in (6, 7))
five_6, five_7 = (kT * ring_tension(5, w, b, b) for w in (6, 7))
assert abs(five_7 - five_6) < 0.02 * kT and abs(two_7 - f) < 0.01 * kT

print(f"zero of SOS f, E/kT from kink sum      {b_zero:.8f}")
print(f"ln(1+sqrt2)                            {B_CRIT:.8f}")
print(f"kT/E at the zero                       {1/b_zero:.6f}")
print(f"kT/E at zero, kinks limited to 1       {1/b_restricted:.6f}")
print(f"kT/E at zero, SOS step at 45 deg       {1/b_zero_tilt:.6f}")
print(f"45 deg SOS f/kT per column at Ising Tc {tilt_closed:.5f}")
print(f"same, counted from 64 and 128 columns  {tilt_counted:.5f}")
print(f"Ising wall tension/kT, E/kT=2, ring 10 {ising_low:.7f}")
print(f"SOS f/kT, E/kT=2                       {sos_reduced(2, 2):.7f}")
print(f"Ising tension/kT, Es/kT=1.5 Ek/kT=2.5  {ising_aniso:.7f}")
print(f"SOS f/kT, same energies                {sos_reduced(1.5, 2.5):.7f}")
print(f"Ising tension/kT, E/kT=0.4, ring 10    {ising_high:.1e}")
print(f"SOS f/kT, E/kT=0.4                     {sos_high:.4f}")
print(f"largest band error in ln eigenvalue    {band_error:.1e}")
print(f"curvature growth per decade, computed  {log_growth:.4f}")
print(f"curvature growth per decade, (2/pi)ln10 {log_growth_expected:.4f}")
print(f"edge energy E                          {E:.3f} eV")
print(f"lattice-gas bond energy 2E             {2*E:.3f} eV")
print(f"edge unit a0                           {a0:.2f} nm")
print(f"growth temperature T                   {T:.0f} K")
print(f"kT                                     {kT:.5f} eV")
print(f"E/kT                                   {b:.4f}")
print(f"temperature where f vanishes           {T_zero:.1f} K")
for t in (300.0, 600.0, 850.0, 1100.0, 1300.0):
    x = E / (k_eV * t)
    print(f"f per column at {t:6.0f} K               "
          f"{k_eV*t*sos_reduced(x, x):.5f} eV")
print(f"f/a0 at T                              {f/a0:.4f} eV/nm")
print(f"f/a0 at T in SI                        {f*q_e/(a0*1e-9):.3e} J/m")
print(f"mean square kink, SOS                  {var_sos:.4f}")
print(f"mean square kink, Ising wall           {var_ising:.4f}")
print(f"stiffness, SOS                         {stiff_sos:.4f} eV/nm")
print(f"stiffness, Ising wall                  {stiff_ising:.4f} eV/nm")
print(f"span for wandering                     {length:.0f} nm")
print(f"rms wandering over span, SOS           {rms_sos:.2f} nm")
print(f"rms wandering over span, Ising wall    {rms_ising:.2f} nm")
print(f"driving force per growth unit          {d_mu:.3f} eV")
print(f"critical edge length from f            {L_c:.2f} nm")
print(f"critical edge length from bare E       {2*a0*E/d_mu:.2f} nm")
print(f"anisotropic pair of edge energies      {E_lo:.2f}, {E_hi:.2f} eV")
print(f"f, cheap step with dear kinks          {f_lo:.5f} eV")
print(f"f, dear step with cheap kinks          {f_hi:.5f} eV")
print(f"temperature where both vanish          {T_aniso:.1f} K")
print(f"f, two levels, ring 6 and 7            {two_6:.5f}, {two_7:.5f} eV")
print(f"f, five levels, ring 6 and 7           {five_6:.5f}, {five_7:.5f} eV")
print(f"shift of five-level f, ring 6 to 7     {1e3*(five_7-five_6):.3f} meV")
print(f"five minus two levels, ring 6          {1e3*(five_6-two_6):.3f} meV")
print(f"five minus two levels, ring 7          {1e3*(five_7-two_7):.3f} meV")
print("done: every assertion held")
```

It prints:

```
zero of SOS f, E/kT from kink sum      0.88137359
ln(1+sqrt2)                            0.88137359
kT/E at the zero                       1.134593
kT/E at zero, kinks limited to 1       1.442695
kT/E at zero, SOS step at 45 deg       1.242670
45 deg SOS f/kT per column at Ising Tc 0.18823
same, counted from 64 and 128 columns  0.18824
Ising wall tension/kT, E/kT=2, ring 10 1.7276585
SOS f/kT, E/kT=2                       1.7276585
Ising tension/kT, Es/kT=1.5 Ek/kT=2.5  1.3354598
SOS f/kT, same energies                1.3354598
Ising tension/kT, E/kT=0.4, ring 10    1.7e-06
SOS f/kT, E/kT=0.4                     -1.2226
largest band error in ln eigenvalue    1.3e-15
curvature growth per decade, computed  1.4659
curvature growth per decade, (2/pi)ln10 1.4659
edge energy E                          0.100 eV
lattice-gas bond energy 2E             0.200 eV
edge unit a0                           0.40 nm
growth temperature T                   850 K
kT                                     0.07325 eV
E/kT                                   1.3652
temperature where f vanishes           1316.6 K
f per column at    300 K               0.09892 eV
f per column at    600 K               0.08495 eV
f per column at    850 K               0.06175 eV
f per column at   1100 K               0.03111 eV
f per column at   1300 K               0.00252 eV
f/a0 at T                              0.1544 eV/nm
f/a0 at T in SI                        2.473e-11 J/m
mean square kink, SOS                  0.9208
mean square kink, Ising wall           1.0565
stiffness, SOS                         0.1989 eV/nm
stiffness, Ising wall                  0.1733 eV/nm
span for wandering                     100 nm
rms wandering over span, SOS           6.07 nm
rms wandering over span, Ising wall    6.50 nm
driving force per growth unit          0.010 eV
critical edge length from f            4.94 nm
critical edge length from bare E       8.00 nm
anisotropic pair of edge energies      0.05, 0.15 eV
f, cheap step with dear kinks          0.03099 eV
f, dear step with cheap kinks          0.06849 eV
temperature where both vanish          1205.8 K
f, two levels, ring 6 and 7            0.06192, 0.06182 eV
f, five levels, ring 6 and 7           0.06195, 0.06184 eV
shift of five-level f, ring 6 to 7     -0.108 meV
five minus two levels, ring 6          0.033 meV
five minus two levels, ring 7          0.027 meV
done: every assertion held
```
